# Tracing the charge-voltage curve of a ferroelectric MOS stack through folds

## What fixes the shape of the curve

Let \(V\) be the gate voltage measured from flat band and \(D\) the gate charge per area. The slope \(dV/dD\) has the dimension of an inverse capacitance per area. Layers in series carry the same \(D\), so their inverse capacitances add. A ferroelectric film of thickness \(t\) has a Landau coefficient \(a<0\) in m/F, so at small polarization it contributes about \(at\), a negative inverse capacitance. The insulator contributes \(1/C_i\) and the silicon \(1/C_s\). The curve turns back in \(V\), at a fold, where the sum passes through zero. At small polarization the sign of the slope therefore follows, approximately, from comparing \(|a|t\) with \(1/C_i+1/C_s\). At larger polarization the cubic Landau term weakens the film's negative contribution and finally makes it positive, so the number of folds depends on the whole curve.

Symmetry constrains how the folds are arranged. With a metal in place of the silicon, reversing all charges reverses \(V\), so the curve is odd about the origin. It is a single S if the film is thick enough to outweigh the insulator. Silicon breaks this symmetry. Its \(1/C_s\) is large in depletion and small in accumulation and inversion, so a film of moderate thickness can win on both sides and lose in between. Farther out on each side the film stiffens and the slope becomes positive again. Each side then has two folds, and the curve is a double S with four.

## Model and conventions

The stack is gate, ferroelectric, insulator, p-type silicon. It is one-dimensional and in equilibrium, with uniform polarization \(P\). Fields and \(D\) are positive towards the silicon, and \(\psi\) is the surface potential relative to the bulk. The film obeys

\[
E(P)=aP+bP^3,\qquad D(P)=P+\varepsilon_bE(P),
\]

with background permittivity \(\varepsilon_b\). The remanence condition \(E(P_r)=0\) gives \(b=-a/P_r^2\). The field is extremal where \(a+3bP^2=0\), at \(P=P_r/\sqrt3\), and there

\[
E=\frac{aP_r}{\sqrt3}\left(1-\frac13\right)=\frac{2aP_r}{3\sqrt3}.
\]

Setting this to \(-E_c\) gives \(a=-3\sqrt3E_c/(2P_r)\). A prime on \(E\) or \(D\) denotes \(d/dP\). Thus \(D'=1+\varepsilon_bE'\), whose smallest value, \(1+\varepsilon_ba\), is assumed positive.

For the silicon put \(u=\psi/\phi_t\), \(\phi_t=kT/q\) and \(r=(n_i/N_A)^2\). With Boltzmann carriers and a neutral bulk, Poisson's equation is

\[
u''(x)=\frac{qN_A}{\varepsilon_s\phi_t}\left[(1-e^{-u})+r(e^u-1)\right].
\]

Multiply by \(u'(x)\) and integrate from the bulk, where \(u=u'=0\):

\[
\tfrac12u'(x)^2=\frac{qN_A}{\varepsilon_s\phi_t}G(u),\quad
G=e^{-u}+u-1+r(e^u-u-1).
\]

The displacement at the surface is \(-\varepsilon_s\phi_tu'(0)\), and \(u\) decays into the bulk, so

\[
D_s(\psi)=\operatorname{sgn}(u)\sqrt{2\varepsilon_skTN_A\,G(u)},\qquad C_s=\frac{dD_s}{d\psi}.
\]

A finite-difference solution of Poisson's equation at \(\psi=-0.2\), 0.4 and 1.0 V agrees with this charge to a relative error of \(2\times10^{-6}\).

The unknowns \(\psi,P\) and the parameter \(V\) satisfy

\[
F_1=V-\psi-\frac{D(P)}{C_i}-tE(P)=0,\qquad F_2=\frac{D(P)-D_s(\psi)}{P_r}=0.
\]

## Jacobian, folds and tangent

Use \(z=(\psi,p,V)\), with \(p=P/P_r\) and both potentials in volts, so that all components are of order one. The rows of the Jacobian are

\[
r_1=(-1,-\beta,1),\quad r_2=(-\gamma,D',0),
\]
\[
\beta=P_r\left(\frac{D'}{C_i}+tE'\right),\quad \gamma=\frac{C_s}{P_r}.
\]

Newton at fixed \(V\) uses the first two columns, whose determinant is \(-D'-\beta\gamma\). Along the curve, \(F_2=0\) gives \(d\psi/dP=D'/C_s\), and \(F_1=0\) then gives

\[
\frac{dV}{dP}=D'\left(\frac1{C_s}+\frac1{C_i}\right)+tE'.
\]

Multiplying by \(C_s\) reproduces \(D'+\beta\gamma\). The fixed-voltage determinant is therefore \(-C_s\,dV/dP\), and it vanishes at a fold. With \(1/C_M=1/C_i+1/C_s\), the fold condition \(D'/C_M+tE'=0\) becomes, after multiplication by \(C_M\),

\[
1+(\varepsilon_b+tC_M)E'=0\quad\Rightarrow\quad E'=-\frac1{\varepsilon_b+tC_M}.
\]

The curve's tangent is orthogonal to both rows, hence parallel to their cross product. With the sign chosen so that \(P\) increases,

\[
T=-r_1\times r_2=\left(D',\ \frac{C_s}{P_r},\ C_s\frac{dV}{dP}\right),\qquad \tau=\frac{T}{|T|}.
\]

The first two components are positive. The trace therefore cannot reverse or close on itself, and a sign change of the third component brackets a fold. Adding \(\tau\) as a third row gives the bordered determinant \(\tau\cdot(r_1\times r_2)=-|T|\), which is nonzero at every point of the curve, folds included.

## The scheme

Flat band, \(z=(0,0,0)\), is a known solution. One half of the curve is traced from it in each direction, \(\sigma=\pm1\).

```
z = (0,0,0); tau = sigma*T(z)/|T(z)|; ds = ds_max/4
while |p| < p_end:
    y = z + ds*tau                          # predictor
    repeat                                  # corrector
        solve [r1; r2; tau] dy =
              [-F1; -F2; ds - tau.(y-z)]
        y = y + dy
    until |dy| < 1e-10
    if failed or more than 6 solves:
        ds = ds/2; continue
    tau_new = sigma*T(y)/|T(y)|
    if tau.tau_new < 0.98: ds = ds/2; continue
    if V-components of tau, tau_new differ in sign:
        find s in [0,ds] where the corrected point
        has zero V-component of the tangent
        record that point as a fold
    z = y; tau = tau_new
    if at most 4 solves: ds = min(1.3*ds, ds_max)
```

The corrector borders with the old tangent. Its determinant on the curve has magnitude \(|T|\,|\tau\cdot\tau_{\rm new}|\), which the angle test keeps away from zero.

Each corrector iteration here is one \(3\times3\) solve. For a discretized device with \(N\) unknowns, the border adds one row and one column to the matrix that fixed-voltage Newton factorizes anyway. Eliminating through the fixed-voltage block loses accuracy near a fold, because that block is singular there. Either the bordered matrix is factorized as a whole, with pivoting, or the elimination is followed by iterative refinement.

## Why fixed-voltage Newton fails

Near a fold at \((P_f,V_f)\), with \(y=P-P_f\) and \(\kappa=d^2V/dP^2\neq0\),

\[
V-V_f\simeq\tfrac12\kappa y^2,\qquad \left|\frac{dV}{dP}\right|=|\kappa y|\simeq\sqrt{2|\kappa||V-V_f|}.
\]

The determinant thus falls as the square root of the distance in voltage. Three cases follow for this local scalar problem.

- **Inside the fold.** The equation is \(y^2=c\) with \(c>0\), and the map is \(y\to(y+c/y)/2\). Newton converges to the root on the side of its start, but quadratically only once its error is small against \(\sqrt c\). While \(|y|\gg\sqrt c\), each step merely halves \(y\). The region of quadratic convergence shrinks as the two roots approach each other.
- **At the fold.** The equation is \(y^2=0\), and the Newton map is \(y\to y-y^2/(2y)=y/2\). Convergence is linear.
- **Past the fold.** The equation is \(y^2+c=0\) with \(c>0\), and the map is \(y\to(y-c/y)/2\). Substituting \(y=\sqrt c\cot\theta\) gives \(\sqrt c(\cot\theta-\tan\theta)/2=\sqrt c\cot2\theta\). The angle doubles at each step, so the iterates wander and are at times thrown far away when \(2\theta\) comes near a multiple of \(\pi\).

## Worked example

The parameters are rough typical ones for a SrBi2Ta2O9 memory stack at 300 K: a 400 nm film with \(P_r=4\) μC/cm² and \(E_c=40\) kV/cm, on 6 nm HfO2, 1 nm SiO2 and silicon with \(N_A=10^{17}\) cm⁻³. The relative permittivities are 10 (background), 20, 3.9 and 11.7. In SI units,

\[
a=-\frac{2.598\times4\times10^6}{0.04}=-2.598\times10^8\ \text{m/F},
\]

so \(at=-103.9\) m²/F, against \(1/C_i=62.8\) m²/F. The film outweighs the insulator by about 41 m²/F. At flat band \(1/C_s=124.8\) m²/F, so the centre of the curve has positive slope. The trace finds four folds:

- A: \(V=0.216\) V, \(P=-1.402\) μC/cm²
- B: \(V=-0.027\) V, \(P=-0.098\) μC/cm²
- C: \(V=0.820\) V, \(P=0.248\) μC/cm²
- D: \(V=0.617\) V, \(P=1.401\) μC/cm²

Fold D can be checked by hand. With \(P=0.014005\) C/m² and \(b=1.6238\times10^{11}\) m⁵/(F C²), the field is \(E=-3.193\times10^6\) V/m and \(D=0.01372\) C/m². With the printed \(\psi=1.0318\) V,

\[
V=1.0318+62.84\times0.01372-4\times10^{-7}\times3.193\times10^6=0.617\ \text{V}.
\]

The slope is \(E'=a+3bP^2=-1.6426\times10^8\) m/F, so \(D'=0.98546\) and \(-tE'/D'=66.67\) m²/F. The fold condition then requires \(1/C_s=66.67-62.84=3.83\) m²/F. In strong inversion \(D_s\propto e^{u/2}\) approximately, so \(1/C_s\simeq2\phi_t/D=3.77\) m²/F, which agrees to 2%.

In this small model the curve is also explicit: \(P\) gives \(E\) and \(D\), and inverting \(D_s\) gives \(\psi\) and then \(V\). Every fifth of the 652 traced points was compared with this explicit curve; the largest difference was \(2\times10^{-15}\) V. Continuation is thus a convenience here. It becomes useful when the equations cannot be reduced to one explicit variable.

Newton behaves as the local analysis says. At C, bringing \(V\) 100 times closer to the fold lowers the determinant by a factor of 9.98. At the fold voltage, successive step ratios run from 0.4985 to 0.4999. From 0.005 away along the tangent, 13 fixed-voltage steps are needed before the step falls below \(10^{-6}\). The bordered iteration, started 0.005 away in each component, reaches \(10^{-10}\) in 4. The computed condition numbers at C are \(1.8\times10^{15}\) and 5.1; the first is finite only because of rounding, since the exact fixed-voltage matrix is singular there.

One millivolt past each of the four folds, undamped Newton started from the solution 1 mV inside did not converge in 50 steps. A solution does exist at each of these voltages, on a distant branch. This start is the worst case of the local map: it has \(|y|=\sqrt c\), so \(\theta\) is an odd multiple of \(\pi/4\). The first step lands almost on the fold, where the matrix is singular, and the second throws the iterate away, by about 4 μC/cm² at A and D and 0.3 μC/cm² at B and C. After that the paths are sensitive to the data: at B and C a shift of \(10^{-4}\) V or less in the starting voltage can decide whether a run reaches the distant branch within 50 steps. The unshifted runs there do converge, but only after several hundred steps, a number that depends on rounding. Failure is typical but not certain: with the starting voltage shifted by up to 0.5 mV and the target kept 1 mV past the fold, fewer than one run in ten, taken over all four folds, converged in 50 steps.

## Stability and jumps

Let the polarization relax at fixed \(V\) as \(\rho\,dP/d\vartheta=E-E_L(P)\), where \(\vartheta\) is time, \(\rho>0\), \(E\) is the actual field and \(E_L\) the Landau law. The electrostatics respond at once:

\[
0=\frac{\varepsilon_b\delta E+\delta P}{C_M}+t\,\delta E\quad\Rightarrow\quad\delta E=-\frac{\delta P}{\varepsilon_b+tC_M}.
\]

Hence

\[
\rho\frac{d\,\delta P}{d\vartheta}=-\left[E_L'+\frac1{\varepsilon_b+tC_M}\right]\delta P
=-\frac{C_M}{\varepsilon_b+tC_M}\frac{dV}{dP}\,\delta P.
\]

The last form follows from \(dV/dP=(1+\varepsilon_bE_L')/C_M+tE_L'\). Segments with \(dV/dP<0\), here A–B and C–D, are unstable; the depletion segment B–C is stable against uniform changes of \(P\).

At \(V=0.7185\) V the three solutions are \(P=0.163\), 0.704 and 1.978 μC/cm². Integrating the relaxation law from the middle one, displaced by \(\pm0.004\) μC/cm², ends at the upper or the lower one respectively.

A slow upward sweep jumps at A to 0.089 μC/cm² and at C to 2.197 μC/cm². A downward sweep jumps at D to 0.151 μC/cm² and at B to −2.267 μC/cm². The loops are 0.243 V wide on the accumulation side and 0.203 V on the inversion side.

## Dependence on film thickness

Solving the fold condition for \(t\) gives

\[
t=h(P)=-\frac{1+\varepsilon_bE'}{C_ME'},\qquad E'<0.
\]

With all other parameters held fixed, \(h\) has a minimum of 288.6 nm on the accumulation side, a minimum of 292.9 nm on the inversion side and a maximum of 3656 nm in depletion. Below both minima there are no folds; between them there are two; above both there are four. Above the depletion maximum the two inner folds have merged, leaving two and a single S. Continuation confirmed 0, 2, 4, 4 and 2 folds at 2% below the lower minimum, midway between the minima, 2% above the upper one, and 5% below and above the maximum.

Two limits help to read these numbers. With a metal instead of silicon, \(C_M=C_i\) and \(h\) is smallest at \(P=0\):

\[
t_{\rm metal}=\frac{1+\varepsilon_ba}{|a|C_i}=\frac{0.977\times62.84}{2.598\times10^8}=236\ \text{nm}.
\]

Silicon raises the threshold because \(1/C_s\) adds to \(1/C_i\). For a very thick film the fold condition gives \(E'\to0\), so the two remaining folds approach \(P=\pm P_r/\sqrt3=\pm2.3\) μC/cm², those of the film alone.

## Failure modes of the scheme

- **Missed pairs.** Two folds inside one step leave the sign of \(\tau_V\) unchanged. Near a thickness limit the step ceiling must be lowered, or the count compared with \(h(P)=t\).
- **Merging folds.** At a limit itself, \(dV/dP\) touches zero without changing sign. The trace passes, but the sign test reports nothing.
- **Arithmetic.** \(G(u)\) loses digits to cancellation near flat band, where a series is needed. A wild fixed-voltage step can overflow \(e^{u}\) and must be caught.

## The real stack

Stacks of this kind have been studied for ferroelectric-gate memory transistors. The film values above are rough, and \(E_c\) is an effective switching field, not the intrinsic one of a uniform crystal. The assumption of uniform polarization fails for these values, as an estimate shows. Take a trial modulation \(\cos(q_zz)\cos(kx)\) with \(q_z=\pi/(2t)\), grounded at the gate and with its normal displacement blocked at the lower face. Blocking is a constraint, so it overstates the energy. With gradient coefficient \(g\) and \(s=k^2+q_z^2\), the modulation costs \(gs+q_z^2/(\varepsilon_bs)\). This is least at \(s=q_z/\sqrt{g\varepsilon_b}\), where it equals \((\pi/t)\sqrt{g/\varepsilon_b}\). For a rough \(g=10^{-10}\) m³/F that is \(0.032|a|\), with a period of 31 nm. Uniform states with \(E'<-0.032|a|\), that is \(|P|\) below about 2.27 μC/cm², are then unstable to stripes. This covers all four folds and the landing states of the jumps from A, C and D. The landing state of the jump from B lies so close to this limit that the rough \(g\) alone does not decide its stability. The estimate also takes the in-plane permittivity equal to \(\varepsilon_b\). A larger one lowers the cost: a relative value of 200 gives about \(0.007|a|\), a period near 65 nm and a limit of 2.30 μC/cm², which includes that state as well. The traced curve is thus a reference for uniform polarization, not a forecast of a measured loop.

Other effects change the numbers within the uniform model:

- **Confinement and degeneracy.** A triangular-well inversion layer with anisotropic masses and Fermi statistics moves C to about 0.86 V and D to about 0.73 V. The inversion loop shrinks from 0.20 to about 0.12 V. A triangular well is crude at the large charge of D: a self-consistent Schrödinger–Poisson layer (Hartree, hard wall, parabolic valleys) leaves C at 0.86 V but puts D at 0.77 V, a loop of about 0.10 V. At A the surface Fermi level lies 2 to 3 \(kT\) inside the valence band, so Boltzmann holes are out of range there too. Fermi statistics alone move A to 0.18–0.19 V and the accumulation loop to 0.21–0.22 V, for an effective valence-band density of states of 1.8 to 3.1×10¹⁹ cm⁻³; hole confinement was not included.
- **Temperature.** At 358 K, with \(a\) scaled linearly to a rough Curie temperature of 600 K, \(b\) fixed and classical silicon, the loops shrink to about 0.02 and 0.01 V. With a self-consistent quantized inversion layer the inversion loop vanishes, because its threshold thickness rises to about 435 nm, above the 400 nm of the film.
- **Insulator field.** The largest landing charge, 2.23 μC/cm², puts 6.5 MV/cm on the SiO2 and 1.3 MV/cm on the HfO2. Rough breakdown fields are 10 and 4 MV/cm.
- **Tunnelling.** A WKB estimate with rough barriers of 3.1 and 1.5 eV and tunnelling masses of 0.4 and 0.2 \(m_e\) gives an electron escape time of about 20 s at D but only about 1 ms after the jump from C. These times depend exponentially on the masses: an HfO2 mass between 0.1 and 0.3 \(m_e\) spans 0.02 s to \(4\times10^3\) s at D and \(2\times10^{-5}\) s to 0.03 s after the jump. Trapping of escaped electrons would shift the curve in slower sweeps.
- **Electron supply.** The equilibrium curve assumes that the inversion charge follows the sweep. In a transistor the source and drain supply it; in a two-terminal capacitor thermal generation can be too slow.

The remaining digits are in the numerical output.

## Computed results

```
Stack SrBi2Ta2O9/HfO2/SiO2/p-Si, rough parameters, 300 K
Film 400 nm, Pr 4.0 uC/cm2, Ec 40 kV/cm
HfO2 6 nm, SiO2 1 nm, NA 1e+17 cm^-3, ni 1e+10 cm^-3
Relative permittivities: background 10, HfO2 20, SiO2 3.9, Si 11.7
Landau a = -2.5981e+08 m/F, b = 1.6238e+11 m^5/(F C^2)
a*t = -103.92 m2/F, 1/Ci = 62.84 m2/F
1/Cs at flat band = 124.8 m2/F
Poisson check, largest relative error = 2.0e-06
Points on traced curve = 652, V error = 2.2e-15 V
Fold A: V = 0.21570 V, P = -1.4019 uC/cm2, psi = -0.1991 V
Fold B: V = -0.02724 V, P = -0.0977 uC/cm2, psi = -0.0687 V
Fold C: V = 0.81982 V, P = 0.2477 uC/cm2, psi = 0.9241 V
Fold D: V = 0.61711 V, P = 1.4005 uC/cm2, psi = 1.0318 V
Loop widths: VA-VB = 0.2429 V, VC-VD = 0.2027 V
Solutions at V = 0.0942 V: 3
Solutions at V = 0.4164 V: 1
Solutions at V = 0.7185 V: 3
Jump from A lands at P = 0.089 uC/cm2
Jump from B lands at P = -2.267 uC/cm2
Jump from C lands at P = 2.197 uC/cm2
Jump from D lands at P = 0.151 uC/cm2
Newton 1 mV past A: converged False, 50 steps, no solution found
Newton 1 mV past B: converged False, 50 steps, no solution found
Newton 1 mV past C: converged False, 50 steps, no solution found
Newton 1 mV past D: converged False, 50 steps, no solution found
Determinant ratio for 100x distance in V at C = 9.983
Step ratios of fixed-V Newton at C: [0.4985 0.4992 0.4996 0.4998 0.4999]
Steps at C: fixed V 13 (to 1e-6), bordered 4 (to 1e-10)
Condition number at C: fixed V 1.8e+15, bordered 5.1
Thickness limit, accumulation folds = 288.59 nm
Thickness limit, inversion folds = 292.92 nm
Thickness limit, single S = 3656 nm
Relaxation test at V = 0.7185 V: P = 0.163, 0.704, 1.978 uC/cm2
Largest landing |D| = 2.232 uC/cm2
Field there: SiO2 6.46 MV/cm, HfO2 1.26 MV/cm
Inversion folds with quantized layer: [0.856 0.734] V
Electron escape time at fold D = 2.1e+01 s
Electron escape time after jump from C = 1.2e-03 s
Folds at 358 K (Curie 600 K): [-0.054 -0.074  0.825  0.814] V
Stripe cost / |a| = 0.032 (gradient coefficient 1e-10 m3/F)
Stripe period = 30.8 nm, threshold film = 12.9 nm
```
